Appendix. Slater–Condon rules for three-body operators

A.1 Premises and conventions

Consider n ≥ 3 electrons and a finite orthonormal set of spin orbitals p, q, r, …, numbered in a fixed order. Both determinants in a matrix element are built from this one set. With the electrons labelled α, β, γ, and summation ranges given in square brackets, a three-body operator is

G = Σ[α<β<γ] g(α,β,γ).   (A1)

The operator g is linear, acts on the space and spin coordinates of three electrons, and is unchanged by any permutation of them. G is understood as projected on the space spanned by products of the chosen orbitals, which leaves its matrix elements within that space unchanged. The integrals of g are taken to be finite and are written in the order of the electrons:

⟨pqr|stu⟩ = ∫ p*(1) q*(2) r*(3) g(1,2,3) s(1) t(2) u(3) dx₁ dx₂ dx₃,   (A2)

where the integration includes the spin sums. The antisymmetrised integral has six terms and no normalising factor:

⟨pqr||stu⟩ = ⟨pqr|stu⟩ + ⟨pqr|tus⟩ + ⟨pqr|ust⟩ − ⟨pqr|tsu⟩ − ⟨pqr|sut⟩ − ⟨pqr|uts⟩.   (A3)

A normalised Slater determinant is

|p₁p₂…pₙ⟩ = (1/√(n!)) Σ[P] sgn(P) P p₁(1) p₂(2) … pₙ(n),   (A4)

where P runs over the permutations of the electrons. In second quantisation the same state is â†(p₁)â†(p₂)…â†(pₙ)|0⟩, with |0⟩ the vacuum. Creators anticommute among themselves, as do annihilators, and â(p)â†(q) + â†(q)â(p) = δ(p,q). The position of an orbital in the list p₁…pₙ is called its slot.

A.2 Symmetry of the integrals

Let P permute three labels. Because g is symmetric, renaming the integration variables in (A2) gives ⟨P(pqr)|P(stu)⟩ = ⟨pqr|stu⟩, and hence ⟨P(pqr)|stu⟩ = ⟨pqr|P⁻¹(stu)⟩. A permutation and its inverse have the same sign, so

⟨pqr||stu⟩ = Σ[P] sgn(P) ⟨pqr|P(stu)⟩ = Σ[P] sgn(P) ⟨P(pqr)|stu⟩.   (A5)

The first sum is (A3) and is antisymmetric in s, t, u. The second is antisymmetric in p, q, r. Two consequences follow: the antisymmetrised integral vanishes if either triple repeats an orbital, and it is unchanged if the same permutation is applied to both triples.

A.3 Second-quantised form of G

Define the operator string

B(pqr;stu) = â†(p) â†(q) â†(r) â(u) â(t) â(s).   (A6)

It annihilates a determinant Φ unless s, t, u are distinct and occupied in Φ. If they are, permute the creators of Φ so that â†(s)â†(t)â†(u) stands at the front; this gives a sign σ. The annihilators â(s), â(t), â(u) now act in turn. Each removes the leading creator without a change of sign, since â(s)â†(s) = 1 − â†(s)â(s) and â(s) annihilates a determinant that lacks s. The creators â†(p)â†(q)â†(r) then stand at the front. The inverse permutation carries them into the vacated slots and gives σ again. Since σ² = 1,

B(pqr;stu) Φ = Φ(stu→pqr).   (A7)

Here Φ(stu→pqr) is Φ with p, q, r written in the slots of s, t, u, respectively. It is zero if an orbital then occurs twice.

Now apply (A1) to a determinant whose orbitals are listed in increasing order. G contains every triple of electrons once and g is symmetric, so G commutes with each P in (A4) and may act directly on the orbital product. If the slots α<β<γ hold s<t<u, then g(α,β,γ) replaces these orbitals by p, q, r with amplitude ⟨pqr|stu⟩, summed over all p, q, r. Antisymmetrising afterwards gives

GΦ = Σ[s<t<u occupied] Σ[p,q,r] ⟨pqr|stu⟩ Φ(stu→pqr).

By (A7) the last factor is B(pqr;stu)Φ. The restriction to occupied s, t, u can then be dropped, because the added terms vanish. B is antisymmetric in p, q, r, so the six orderings of each created triple combine into the second sum of (A5). The determinants span the antisymmetric n-electron space, and on that space therefore

G = Σ[p<q<r] Σ[s<t<u] ⟨pqr||stu⟩ B(pqr;stu)
  = (1/36) Σ[p,q,r,s,t,u] ⟨pqr||stu⟩ B(pqr;stu).   (A8)

The second form follows because the integral and the string both change sign under an exchange within either triple. Their product is thus independent of the order in which each triple is written, and the unrestricted sum counts it (3!)² times.

A.4 The terms that contribute

Let O and O′ be the sets of orbitals occupied in the ket Φ and in the bra Φ′. The determinants have ν differences if ν members of O are absent from O′; then O′ contains ν orbitals absent from O. The letters i, j, k denote orbitals occupied in Φ, and a, b, c orbitals empty in Φ.

The phase of the bra is fixed by maximum coincidence: each common orbital keeps its slot, and each new orbital takes the slot of the one it replaces. Such determinants are written Φ(i→a), Φ(ij→ab) and Φ(ijk→abc). For a bra listed in another order, the matrix element is multiplied by the sign of the permutation that brings it into coincidence.

A term in the first form of (A8) is specified by a removed triple R and a created triple R′. Determinants with different occupied sets are orthogonal. The term therefore contributes under three conditions: R lies in O, the orbitals left after removing R all belong to O′, and R′ supplies the rest of O′.

The second condition requires R to contain all ν orbitals that the bra lacks. For ν > 3 this is impossible. For ν ≤ 3, R consists of these ν orbitals and a set X of 3 − ν spectators common to both determinants. By the third condition, R′ consists of the ν new orbitals and the same set X. Each choice of X thus gives one term.

To find its sign, use the freedom of order within each triple. Write R as the replaced orbitals followed by the spectators, and R′ as their replacements followed by the spectators in the same order. By (A7), the string puts each new orbital in its prescribed slot and returns each spectator to its own. It produces Φ′ with coefficient +1. The matrix element is consequently the sum of the antisymmetrised integrals over all sets X.

A.5 The rules

For ν = 0, X is any occupied triple. By Section A.2, the six orderings of a triple give equal integrals and terms with a repeated index vanish. Hence

⟨Φ|G|Φ⟩ = Σ[i<j<k] ⟨ijk||ijk⟩ = (1/6) Σ[i,j,k] ⟨ijk||ijk⟩.   (A9)

For ν = 1, X is a pair j<k of occupied orbitals other than i. Its two orderings give equal integrals. Terms with j = k, j = i or k = i repeat an orbital in the ket triple and vanish, so the restrictions can be lifted:

⟨Φ(i→a)|G|Φ⟩ = (1/2) Σ[j,k] ⟨ajk||ijk⟩.   (A10)

For ν = 2, X is one occupied orbital k other than i and j. The terms k = i and k = j vanish for the same reason, giving

⟨Φ(ij→ab)|G|Φ⟩ = Σ[k] ⟨abk||ijk⟩.   (A11)

For ν = 3, X is empty and a single term remains:

⟨Φ(ijk→abc)|G|Φ⟩ = ⟨abc||ijk⟩.   (A12)

Finally,

⟨Φ′|G|Φ⟩ = 0 for ν > 3.   (A13)

All sums in (A9)–(A11) run over the orbitals occupied in Φ. The prefactors are 1/(3 − ν)!, the reciprocal of the number of orderings of the spectators. The rules hold for a symmetric g, a common orthonormal orbital set and determinants in maximum coincidence.

A.6 Illustration: an effective three-electron operator in the 4f³ shell of Nd³⁺

Model the ion by three electrons confined to a 4f shell, with one normalised radial function and magnetic quantum numbers m = −3, …, 3. Take the spin-independent model operator

g(1,2,3) = T Σ[μ₁,μ₂,μ₃] K(μ₁,μ₂,μ₃) C(μ₁;1) C(μ₂;2) C(μ₃;3).   (A14)

Here C(μ;α) is √(4π/5) times the spherical harmonic of rank 2 and component μ for electron α, with Condon–Shortley phases. K is the ratio of 3j symbols (2 2 2; μ₁ μ₂ μ₃)/(2 2 2; 0 0 0). Energies are quoted as wavenumbers, and the strength is assumed to be T = 1000 cm⁻¹. All energies below are those of this model.

Since the sum of the three ranks is even, K is unchanged by permuting its arguments or reversing all their signs. Thus g is symmetric, as Section A.1 requires. K vanishes unless μ₁ + μ₂ + μ₃ = 0, and its nonzero values follow from

K(0,0,0) = 1,  K(1,−1,0) = −1/2,  K(2,−2,0) = −1,  K(1,1,−2) = √(3/2).

Contraction with a 3j symbol makes g a rotational scalar, so G commutes with the total orbital angular momentum as well as with the total spin.

Gaunt's formula gives the one-electron elements of C(m − m′) as

w(m,m′) = 7 (−1)ᵐ (3 2 3; 0 0 0) (3 2 3; −m, m − m′, m′).

They vanish for |m − m′| > 2. With z = (m + m′)/2, the others are

w(m,m) = (4 − m²)/15,
w(m,m′) = (m² − m′²) √(6(12 − mm′))/90 for |m − m′| = 1,
w(m,m′) = −√(6(9 − z²)(16 − z²))/90 for |m − m′| = 2.

Take all three spins up, which selects the quartet terms, and label the orbitals by m. Then (A2) becomes

⟨m₁,m₂,m₃|m₁′,m₂′,m₃′⟩ = T K(m₁ − m₁′, m₂ − m₂′, m₃ − m₃′) w(m₁,m₁′) w(m₂,m₂′) w(m₃,m₃′).   (A15)

These integrals are real. They are unchanged on exchanging bra and ket, because w(m′,m) and w(m,m′) differ by the factor (−1)^(m − m′) and the three differences add to zero. G conserves M = m₁ + m₂ + m₃. A single replacement changes M, so the elements (A10) vanish in this example.

For n = 3, rule (A9) reduces to one antisymmetrised integral per determinant. Summing these at fixed M gives the traces τ(M):

M = 6:  |3,2,1⟩;  τ = -44.4 cm⁻¹
M = 5:  |3,2,0⟩;  τ = -44.4 cm⁻¹
M = 4:  |3,2,−1⟩, |3,1,0⟩;  τ = -15.6 cm⁻¹
M = 3:  |3,2,−2⟩, |3,1,−1⟩, |2,1,0⟩;  τ = -48.9 cm⁻¹
M = 2:  |3,2,−3⟩, |3,1,−2⟩, |3,0,−1⟩, |2,1,−1⟩;  τ = -4.4 cm⁻¹
M = 1:  |3,1,−3⟩, |3,0,−2⟩, |2,1,−2⟩, |2,0,−1⟩;  τ = -4.4 cm⁻¹
M = 0:  |3,0,−3⟩, |2,0,−2⟩, |1,0,−1⟩, |3,−1,−2⟩, |2,1,−3⟩;  τ = 96.3 cm⁻¹

A term of orbital angular momentum L contributes one state to each block with |M| ≤ L. The number of determinants rises by one at M = 6, 4, 3, 2 and 0, so the terms ⁴I, ⁴G, ⁴F, ⁴D and ⁴S each occur once. G has a single eigenvalue E on each term, its shift, and τ(M) is the sum of the shifts with L ≥ M. Therefore

E(⁴I) = τ(6) = -44.4 cm⁻¹,
E(⁴G) = τ(4) − τ(5) = 28.9 cm⁻¹,
E(⁴F) = τ(3) − τ(4) = -33.3 cm⁻¹,
E(⁴D) = τ(2) − τ(3) = 44.4 cm⁻¹,
E(⁴S) = τ(0) − τ(1) = 100.7 cm⁻¹.   (A16)

The off-diagonal rules must reproduce these shifts as the eigenvalues of the M = 0 block. Call its determinants Φ₁, …, Φ₅ in the order listed. Φ₄ and Φ₅ have three differences, and every other pair has two.

In the element between Φ₄ and Φ₅, five of the six terms of (A3) contain a factor with |m − m′| > 2 and vanish. Rule (A12) gives

⟨Φ₄|G|Φ₅⟩ = ⟨3,−1,−2||2,1,−3⟩ = T K(1,−2,1) w(3,2) w(−1,1) w(−2,−3) = 44.4 cm⁻¹.

The pair Φ₃, Φ₄ shows the phase convention at work. One transposition brings the bra into coincidence: Φ₃ = −|1,−1,0⟩, and |1,−1,0⟩ is Φ₄ with 3 replaced by 1 and −2 by 0. Rule (A11), with the spectator m = −1, gives

⟨Φ₃|G|Φ₄⟩ = −⟨1,0,−1||3,−2,−1⟩
  = −T w(1,3) [K(−2,2,0) w(0,−2) w(−1,−1) − K(−2,1,1) w(0,−1) w(−1,−2)]
  = 6.3 cm⁻¹.

The remaining elements follow in the same way. In cm⁻¹ the rows of the block are

Φ₁:  29.6   -14.8   -11.9   -26.2   -26.2
Φ₂:  -14.8   0   -26.7   -31.4   -31.4
Φ₃:  -11.9   -26.7   44.4   6.3   6.3
Φ₄:  -26.2   -31.4   6.3   11.1   44.4
Φ₅:  -26.2   -31.4   6.3   44.4   11.1

Its eigenvalues are -44.4, -33.3, 28.9, 44.4 and 100.7 cm⁻¹, equal to the shifts (A16) of ⁴I, ⁴F, ⁴G, ⁴D and ⁴S, respectively.

Φ₄ and Φ₅ have equal diagonal elements and equal couplings to the other three determinants, so (Φ₄ − Φ₅)/√2 is an eigenvector. Its eigenvalue is

⟨Φ₄|G|Φ₄⟩ − ⟨Φ₄|G|Φ₅⟩ = -33.3 cm⁻¹ = E(⁴F).

The diagonal contribution is positive, and the larger three-difference element (A12) makes the ⁴F shift of the model negative.